\section*{Why saturating defect generation can leave some oxides unbroken forever}

\section{The situation}

A batch of nominally identical small capacitors with a thin SiO$_2$ film is held at constant voltage. The stress creates defects in the oxide, and a capacitor breaks down when defects form a conducting path from one electrode to the other. Suppose that defect creation slows down and stops before the film is full of defects. Must the remaining capacitors still fail if one waits long enough?

The answer depends on several separate contributions: how likely one path is, how many paths a device offers, whether the places that can become defective are fixed, and how strictly a path must run straight. They are taken in turn, with one numerical case throughout. It has rough parameters in the regime of a thin gate oxide: thickness $3$ nm, cubic cells of edge $1$ nm and area $100\times100$ nm$^2$. There are thus $N=10^4$ columns of $n=3$ cells. The final probability that a cell is defective is set to $p_{\max}=0.04$, and the time constant of defect creation to $\tau=1000$ s.

\section{First contribution: one column}

Assume that a cell contains a precursor, a site able to become a defect, with probability $p_{\max}$, independently of all other cells. Each precursor converts at rate $1/\tau$, and the defect is permanent. A precursor is still unconverted at time $t$ with probability $e^{-t/\tau}$, so a cell is defective with probability
\begin{equation}
p(t)=p_{\max}\left(1-e^{-t/\tau}\right).
\label{eq:p}
\end{equation}
Let breakdown mean that all $n$ cells of one column are defective at once. Independence makes the probability of a full column the product of $n$ equal factors, $p^n$. Its final value in the example is $0.04^3=6.4\times10^{-5}$.

A column with even one cell lacking a precursor can never fill. Waiting converts the precursors that exist; it does not supply the missing one.

\section{Second contribution: the number of columns}

A column is not full with probability $1-p^n$. The device is intact if this holds for all $N$ independent columns:
\begin{equation}
S(t)=\left[1-p(t)^n\right]^N .
\label{eq:S}
\end{equation}
This step uses permanence. The right-hand side is the probability that no column is full \emph{at} time $t$, whereas survival requires that none has been full \emph{up to} time $t$. If defects never disappear, a column once full stays full, and the two events coincide. Letting $t\to\infty$ gives
\begin{equation}
S_\infty=\left(1-p_{\max}^n\right)^N>0\qquad (p_{\max}<1,\ N\ \text{finite}).
\label{eq:Sinf}
\end{equation}
The immortal devices are those in which every column happens to contain at least one cell without a precursor. Their fate is settled before the stress begins.

For small $p_{\max}^n$, the expansion $\ln(1-y)=-y-y^2/2-\dots$ gives
\begin{equation}
S_\infty\simeq e^{-\lambda},\qquad \lambda=Np_{\max}^n ,
\end{equation}
where $\lambda$ is the mean number of columns that eventually fill. Here $\lambda=10^4\times6.4\times10^{-5}=0.64$ and $S_\infty=0.527$. A simulation of 4000 devices, with precursors and conversion times drawn at random, left a fraction $0.525$ unbroken. The statistical standard error is $\sqrt{0.527\times0.473/4000}\approx0.008$.

Area and thickness act very differently. With $p_{\max}$ and $n$ fixed, multiplying the area by $k$ turns $S_\infty$ into $S_\infty^k$: $1.7\times10^{-3}$ for $k=10$ and $1.6\times10^{-28}$ for $k=100$. With $p_{\max}$ and $N$ fixed, one more cell of thickness multiplies $\lambda$ by $p_{\max}$. The surviving fraction is $0.975$ for $n=4$, but $1.1\times10^{-7}$ for $n=2$. An appreciable immortal fraction therefore requires that $N$ is not much larger than $p_{\max}^{-n}$, and in this model the fraction vanishes as $N\to\infty$ for any fixed $n$ and $p_{\max}>0$.

\section{What survivors do to lifetime statistics}

The time $t_F$ at which a fraction $F$ has failed follows from $S(t_F)=1-F$. Taking the $N$th root in Eq.~(\ref{eq:S}), then the $n$th root, and inverting Eq.~(\ref{eq:p}) gives
\begin{equation}
p_F=\left[1-(1-F)^{1/N}\right]^{1/n},\qquad
t_F=-\tau\ln\left(1-\frac{p_F}{p_{\max}}\right).
\end{equation}
The logarithm is finite if $p_F<p_{\max}$, which is the same as $F<1-S_\infty$. For $F=0.1$, $p_F=0.0219$ and $t_F=794$ s. For $F=0.5$ there is no solution, since at most $47\%$ ever fail. A median lifetime requires $S_\infty<1/2$, that is
\begin{equation}
N>\frac{\ln2}{-\ln(1-p_{\max}^n)},
\end{equation}
or an area above $10\,830$ nm$^2$ here. The mean lifetime $\int_0^\infty S\,dt$ diverges, because $S$ never falls below $S_\infty$.

On a Weibull plot one draws $W=\ln(-\ln S)$ against $\ln t$. For small $p^n$, $-\ln S\simeq Np^n$, so $W\simeq\ln N+n\ln p$. With $x=t/\tau$,
\begin{equation}
\frac{dW}{d\ln t}\simeq n\,\frac{t}{p}\frac{dp}{dt}
=n\,\frac{x\,e^{-x}}{1-e^{-x}}=\frac{n\,x}{e^{x}-1}.
\end{equation}
The slope starts at $n$ and tends to zero: it is $2.985$, $1.746$ and $0.102$ at $x=0.01$, $1$ and $5$. The early straight line corresponds to $p\simeq p_{\max}x$, hence $-\ln S=\lambda x^n$. It predicts $90\%$ failures when $\lambda x^3=\ln10$, that is at $t=1000\,(2.303/0.64)^{1/3}\approx1532$ s. By then $73\%$ of the devices are still intact, and $90\%$ failures are never reached.

\section{Third contribution: fixed sites or a moving pattern}

A flat occupation curve does not by itself imply survivors. Let every cell now be able to become defective at rate $g$, and let defects heal at rate $r$. Then
\begin{equation}
\frac{dp}{dt}=g(1-p)-rp
\quad\Rightarrow\quad
p(t)=\frac{g}{g+r}\left(1-e^{-(g+r)t}\right)
\end{equation}
for an initially clean film. Choosing $g+r=1/\tau$ and $g/(g+r)=p_{\max}$ reproduces Eq.~(\ref{eq:p}) at all times. The pattern of defects, however, keeps changing after $p$ has levelled off.

Every device now fails eventually. From any pattern there is a nonzero probability that some column fills within a fixed interval $T$: its empty cells convert and none of its defects heals. Since the number of patterns is finite, this probability has a smallest value $\varepsilon>0$. Survival through $k$ intervals is at most $(1-\varepsilon)^k$, which tends to zero.

The rate follows from counting entries into the full state. A column about to fill has $n-1$ defects and one empty cell, which can be any of $n$. In the steady state its entry rate is
\begin{equation}
n\,p_{\max}^{n-1}(1-p_{\max})\,g=n\,p_{\max}^{n}\,r,
\end{equation}
where the balance $g(1-p_{\max})=r\,p_{\max}$ was used. For small $p_{\max}$ the device survival therefore decays at a rate of about
\begin{equation}
\Gamma\simeq N\,n\,p_{\max}^n\,r .
\label{eq:gamma}
\end{equation}
With $r=0.96/\tau$ this is $1.84\times10^{-3}$ s$^{-1}$. For comparison, take the Markov chain for the number of defects in one column, with the full state absorbing. Its slowest decay rate, multiplied by $N$, is $1.80\times10^{-3}$ s$^{-1}$, lower by $2\%$. The estimate also counts repeated entries by a column that has already failed. After one defect of a full column heals, the column refills before a second heals with probability $g/(g+2r)\approx p_{\max}/2=2\%$, which accounts for most of the difference.

The two cases share the same $p(t)$ but not the same fate:
\begin{center}
\begin{tabular}{lcc}
time & permanent defects & switching defects\\
$\tau$ & $0.851$ & $0.730$\\
$3\tau$ & $0.577$ & $0.053$\\
$10\tau$ & $0.527$ & $2\times10^{-7}$
\end{tabular}
\end{center}

What must be fixed is the set of cells that can \emph{ever} be defective. If defects switch on and off, but within a fixed set of precursor cells of probability $q<1$, a column lacking a precursor still cannot fill, while every complete precursor column eventually does. The immortal fraction is then $(1-q^n)^N$, with $q$ in place of the smaller mean occupation.

A temporary plateau needs two time scales: fast conversion of the precursors first, then slow healing with replacement at arbitrary cells. The rates $g$ and $r$ alone give no plateau in survival, because making them small slows creation just as much. By Eq.~(\ref{eq:gamma}), keeping $\Gamma t$ down to $0.1$ over $t=10$ years needs a defect life of $1/r=10^4\times3\times6.4\times10^{-5}\times10/0.1=192$ years. The Markov chain started on the plateau then retains $90.5\%$ of the survivors after 10 years.

\section{Fourth contribution: paths that are not straight}

Real paths need not stay in one column. Suppose first that defective cells conduct across shared faces. For $n=3$ the shortest new path goes down two cells, steps sideways in the middle layer and goes down again. It uses four cells and has four possible directions, so it adds $4Np^4$ to the mean number of paths. A sidestep in an outer layer adds nothing, because the path then contains a full straight column. Treating the paths as independent and ignoring longer ones and the device edges,
\begin{equation}
S_\infty\approx\exp\left[-Np_{\max}^3(1+4p_{\max})\right]=e^{-0.742}=0.476 .
\end{equation}
Cluster counting on 3000 random lattices gave $0.473$.

If edges and corners conduct too, each of the $n-1$ downward steps has nine choices away from the device edges and, with edges ignored, the mean number of paths becomes $9^{n-1}Np_{\max}^n=81\times0.64\approx52$. None of 300 simulated devices survived. To restore $\lambda=0.64$, $p_{\max}$ must fall by a factor $81^{1/3}$, to $0.0092$. The lattice result there is $0.555$ (2000 devices, standard error $0.011$) against the estimate $0.527$. Shared cells, which bunch the paths into fewer devices, and missing neighbours at the edges both act in this direction; their separate shares were not computed.

The number thus depends strongly on the linking rule, but the existence of survivors does not. As long as only touching cells are linked, a layer of $N$ cells without any defect blocks every path, so with fixed sites $S_\infty\ge(1-p_{\max})^N>0$ in any finite device.

\section{Smaller and larger corrections}

\textbf{Thin spots.} Let $5\%$ of the columns have two cells instead of three. The exponent becomes $9500\times6.4\times10^{-5}+500\times1.6\times10^{-3}=0.608+0.800$, and $S_\infty$ drops from $0.53$ to $0.24$. The few thin columns contribute more than all the others.

\textbf{Spread between devices.} A Gaussian spread of $10\%$ in $p_{\max}$ leaves $S_\infty$ at $0.527$. For $f=e^{-Np^3}$, two derivatives give $p^2f''=(9\lambda^2-6\lambda)f$, which vanishes at $\lambda=2/3$. The example lies close to that point, so the insensitivity is particular to this area.

\textbf{Tunnelling.} A survivor is not a perfect insulator. On average $3Np_{\max}^2(1-p_{\max})=46$ columns have one intact cell. Take an electron at a defect level $3$ eV below the oxide band edge, a mass of half the free mass and a field of $10$ MV/cm. The WKB factor for $1$ nm is then $1.1\times10^{-5}$. Summed over the 46 columns this gives $5\times10^{-4}$, relative to a factor of one for a closed path. These are not the largest leak. In $Np_{\max}(1-p_{\max})^2=369$ columns only the middle cell is defective, so an electron crosses two $1$ nm gaps in sequence. Two equal hops in series give half the factor of one, and these columns sum to $2\times10^{-3}$. Both sums hold if the field stays uniform. If the two defective cells of a nearly full column conduct well, nearly the full $3$ V falls across the intact cell. The field there is then $30$ MV/cm, the WKB factor rises to $2.3\times10^{-4}$ and the sum to $1.1\times10^{-2}$. The current is still small beside that of a closed path, but such a field exceeds the usual breakdown field of SiO$_2$ and could make the last cell defective even without a precursor. Counting these columns as leakage, not breakdown, therefore assumes that defects hardly change the field in neighbouring cells. The same assumption underlies the independence of the cells.

\section{The model beside a real oxide}

The thickness and area are plausible for a small SiO$_2$ gate. The field of $10$ MV/cm belongs to accelerated stress and is well above normal operation. The value $p_{\max}=0.04$, equivalent to $4\times10^{19}$ defective cells per cm$^3$, is an assumption, and so is saturation itself: defect creation could instead follow, for example, a power law in time, which has no plateau. If slow further creation doubled the occupation to $0.08$, $\lambda$ would grow eightfold to $5.1$ and the straight-column survival would fall to $0.6\%$. A plateau in failure data would therefore suggest immortality without proving it; one must also know that no new sites open up over the required life, including in cells where neighbouring defects have raised the field. The numerical output below lists the parameters and the main results.

\section*{Computed results}
\begin{verbatim}
thickness = 3.0 nm, cell edge = 1.0 nm
cells per column n = 3, columns N = 10000
device area = 10000 nm^2 = 0.010 um^2
pmax = 0.040, tau = 1000 s
defective cells per volume = 4.00e+19 cm^-3
field = 10.0 MV/cm, voltage = 3.0 V
full-column probability pmax^n = 6.400e-05
mean number of full columns = 0.640
surviving fraction, formula = 0.5273
surviving fraction, exp(-N pmax^n) = 0.5273
surviving fraction, 4000 simulated = 0.5248
survivors at 10 x area = 1.66e-03
survivors at 100 x area = 1.60e-28
survivors with n = 2: 1.111e-07
survivors with n = 4: 9.747e-01
time to 10% failures = 794 s
smallest area with a median life = 10830 nm^2
Weibull slope at t/tau = 0.01: 2.985
Weibull slope at t/tau = 1.00: 1.746
Weibull slope at t/tau = 5.00: 0.102
straight line predicts 90% failed at 1532 s
true survivors at that time = 0.7346
t = 1 tau: frozen 0.8507, switching 7.296e-01
t = 3 tau: frozen 0.5775, switching 5.325e-02
t = 10 tau: frozen 0.5273, switching 2.064e-07
switching: device decay rate = 1.804e-03 1/s
switching: entry-rate estimate = 1.843e-03 1/s
decay/entry ratio at pmax = 0.9785
decay/entry ratio at pmax/10 = 0.9980
slow healing: defect life = 192 years
plateau fraction kept after 10 years = 0.9049
face links: survivors, lattice = 0.4727
face links: survivors, estimate = 0.4760
corner links: survivors in 300 devices = 0
corner links: reduced pmax = 0.00924
reduced pmax: survivors, lattice = 0.5550
reduced pmax: survivors, estimate = 0.5273
10% spread of pmax: survivors = 0.5269
5% of columns one cell thinner: survivors = 0.2445
columns with one intact cell, formula = 46.08
columns with one intact cell, simulated = 46.16
barrier = 3.0 eV, mass = 0.5 m_e
WKB factor of one intact cell = 1.08e-05
sum over such columns = 4.97e-04
\end{verbatim}
